# Differential conductance of a ballistic constriction at finite bias: a numerical check

```python
# Result under test: for sharp mode thresholds and an even bias split,
#   dI/dV = (2e^2/h) (N_s + N_d)/2,
# which is half-integer when one subband edge lies between the source and
# drain chemical potentials. N_s, N_d: number of edges below mu_s, mu_d.
# mu_s = mu + eV/2, mu_d = mu - eV/2. Energies in meV from the saddle energy,
# bias in mV, conductance in G0 = 2e^2/h. Currents are computed from
# occupied k states and their velocities, and differentiated numerically.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import expit

e, h, hbar = const.e, const.h, const.hbar
mass = 0.067 * const.m_e
G0 = 2 * e**2 / h
meV = 1e-3 * e
kB = const.k / meV                      # meV per kelvin

spacing = 3.0                           # transverse level spacing, meV
mu = 4.8                                # mean chemical potential, meV
bias = 1.5                              # mV
T_cold, T_work, T_warm = 0.05, 0.3, 4.2  # K
density = 3e11                          # cm^-2
saddle_quantum = 1.0                    # hbar omega_x, meV
edges = spacing * (np.arange(1, 9) - 0.5)

# Transverse edges by diagonalization on a grid in nm
kinetic = hbar**2 / (2 * mass) / meV * 1e18     # meV nm^2
length = np.sqrt(2 * kinetic / spacing)         # oscillator length, nm
y = np.linspace(-8 * length, 8 * length, 1201)
dy = y[1] - y[0]
potential = spacing**2 * y**2 / (4 * kinetic)
levels = eigh_tridiagonal(2 * kinetic / dy**2 + potential,
                          np.full(y.size - 1, -kinetic / dy**2),
                          select='i', select_range=(0, 3))[0]
assert np.allclose(levels, edges[:4], atol=2e-3)

# Current from k states: right-movers from source, left-movers from drain
k_max = np.sqrt(2 * mass * 25 * meV) / hbar
k = np.linspace(-k_max, k_max, 40001)
dk = k[1] - k[0]
velocity = hbar * k / mass
band = (hbar * k)**2 / (2 * mass) / meV


def current(mean, V, T, share=0.5, shift=None):
    """Current in ampere; share is the source part of the bias drop."""
    mu_source = mean + share * V
    mu_drain = mean - (1 - share) * V
    filling_level = np.where(k > 0, mu_source, mu_drain)
    moved = edges if shift is None else edges + shift(V)
    total = 0.0
    for edge in moved:
        flow = velocity * expit((filling_level - edge - band) / (kB * T))
        total += dk * (flow.sum() - 0.5 * (flow[0] + flow[-1]))
    return 2 * e * total / (2 * np.pi)


def conductance(mean, V, T, share=0.5, shift=None, step=0.002):
    """dI/dV in units of G0 by central difference."""
    up = current(mean, V + step / 2, T, share, shift)
    down = current(mean, V - step / 2, T, share, shift)
    return (up - down) / (step * 1e-3) / G0


def count(level):
    return int(np.sum(edges < level))


# Staircase in bias: from zero to three straddled edges
rows = []
for V in (0.4, 1.5, 4.0, 5.9, 7.2):
    n_s, n_d = count(mu + V / 2), count(mu - V / 2)
    numeric = conductance(mu, V, T_cold)
    assert abs(numeric - (n_s + n_d) / 2) < 1e-4
    rows.append((V, n_s, n_d, numeric))

# Current and its ratio to bias at the working point
mu_s, mu_d = mu + bias / 2, mu - bias / 2
N_s, N_d = count(mu_s), count(mu_d)
assert N_s == N_d + 1
straddled = edges[N_d]
I_formula = G0 * 1e-3 * (N_d * bias + mu_s - straddled)
I_numeric = current(mu, bias, T_cold)
assert abs(I_numeric / I_formula - 1) < 1e-4
ratio_dc = I_numeric / (bias * 1e-3) / G0
G_main = conductance(mu, bias, T_cold)

# Plateau widths in mu from midpoints of the risers
widths = []
for V in (1.0, 1.5):
    guesses = (straddled - V / 2, straddled + V / 2,
               straddled + spacing - V / 2)
    cross = [brentq(lambda m: conductance(m, V, T_work) - target,
                    g - 0.4, g + 0.37, xtol=1e-6)
             for g, target in zip(guesses, (1.25, 1.75, 2.25))]
    half_width, full_width = cross[1] - cross[0], cross[2] - cross[1]
    assert abs(half_width - V) < 1e-3
    assert abs(full_width - (spacing - V)) < 1e-3
    widths.append((V, half_width, full_width))

# Bias at which steps occur at fixed gate
step_bias = [brentq(lambda V: conductance(mu, V, T_cold) - 1.75, a, b,
                    xtol=1e-6) for a, b in ((0.4, 0.9), (5.0, 5.7))]
assert abs(step_bias[0] - 2 * abs(mu - edges[1])) < 1e-3
assert abs(step_bias[1] - 2 * abs(mu - edges[2])) < 1e-3


# Finite temperature: closed form against k-state current
def thermal_formula(mean, V, T):
    return 0.5 * np.sum(expit((mean + V / 2 - edges) / (kB * T))
                        + expit((mean - V / 2 - edges) / (kB * T)))


for T in (T_work, T_warm):
    for mean in (3.8, 4.5, 4.8, 5.2, 6.7):
        assert abs(conductance(mean, bias, T)
                   - thermal_formula(mean, bias, T)) < 2e-4
G_work = conductance(mu, bias, T_work)
G_warm = conductance(mu, bias, T_warm)
dm = 0.01
slope_warm = (conductance(straddled + dm, bias, T_warm)
              - conductance(straddled - dm, bias, T_warm)) / (2 * dm)
slope_own = 1 / (4 * kB * T_warm) / np.cosh(bias / (4 * kB * T_warm))**2
# neighbouring modes add a few per cent of the slope at the warm temperature
assert 0 < slope_warm - slope_own < 0.05 * slope_own

# Uneven drop, moving edges, spin splitting
share = 0.55
G_uneven = conductance(mu, bias, T_cold, share=share)
assert abs(G_uneven - (N_d + share)) < 1e-4
drop = 0.05                             # edge lowering at working bias, meV
G_moving = conductance(mu, bias, T_cold,
                       shift=lambda V: -drop * (V / bias)**2)
assert abs(G_moving - (N_d + 0.5 + 2 * drop / bias)) < 1e-4
split_limit = 2 * min(mu_s - straddled, straddled - mu_d)


def split_conductance(split):
    return 0.5 * sum(conductance(mu, bias, T_cold,
                                 shift=lambda V, s=s: s * split / 2)
                     for s in (-1, 1))


G_split_in = split_conductance(split_limit - 0.1)
G_split_out = split_conductance(split_limit + 0.1)
assert abs(G_split_in - (N_d + 0.5)) < 1e-4
assert abs(G_split_out - (N_d + 0.75)) < 1e-4


# Saddle transmission from the wave equation of an inverted parabola
def barrier_formula(energy):
    return expit(2 * np.pi * energy / saddle_quantum)


def barrier_numeric(energy):
    eps, far = energy / saddle_quantum, 14.0
    wave = np.sqrt(far**2 + 2 * eps)
    growth = far / (2 * wave**2)        # (d wave/dx)/(2 wave) at x = far
    psi = 1 / np.sqrt(wave) + 0j
    start = [psi, (1j * wave - growth) * psi]
    end = solve_ivp(lambda x, p: [p[1], -(x**2 + 2 * eps) * p[0]],
                    (far, -far), start, method='DOP853',
                    rtol=1e-9, atol=1e-11).y[:, -1]
    incoming = 0.5 * np.sqrt(wave) * (
        end[0] + (end[1] - growth * end[0]) / (1j * wave))
    return 1 / abs(incoming)**2


for energy in (-0.45, -0.1, 0.0, 0.2, 1.05):
    assert abs(barrier_numeric(energy) - barrier_formula(energy)) < 1e-3

E_grid = np.linspace(-10, 25, 35001)
total_T = sum(barrier_formula(E_grid - edge) for edge in edges)


def saddle_conductance(mean, V, T, step=0.002):
    def integral(v):
        window = (expit((mean + v / 2 - E_grid) / (kB * T))
                  - expit((mean - v / 2 - E_grid) / (kB * T)))
        return np.sum(total_T * window) * (E_grid[1] - E_grid[0])
    return (integral(V + step / 2) - integral(V - step / 2)) / step


saddle_zero = 0.5 * np.sum(barrier_formula(mu_s - edges)
                           + barrier_formula(mu_d - edges))
assert abs(saddle_conductance(mu, bias, T_cold) - saddle_zero) < 1e-3
G_saddle = saddle_conductance(mu, bias, T_work)
slope_saddle = (saddle_conductance(straddled + dm, bias, T_work)
                - saddle_conductance(straddled - dm, bias, T_work)) / (2 * dm)

# Series resistance, half in each lead: differentiate by the total voltage
R_series = 300.0
I_up, I_down = (current(mu, bias + s, T_cold) for s in (0.001, -0.001))
G_series = (I_up - I_down) / (2e-6 + R_series * (I_up - I_down)) / G0
assert abs(G_series - 1 / (1 / (N_d + 0.5) + R_series * G0)) < 1e-4

# Reservoir band bottoms must lie below the lowest edge
fermi = np.pi * hbar**2 * density * 1e4 / mass / meV
source_bottom, drain_bottom = mu_s - fermi, mu_d - fermi
assert max(source_bottom, drain_bottom) < edges[0]

print(f"effective mass: {mass / const.m_e:.3f} m_e")
print(f"sheet density: {density:.1e} cm^-2")
print(f"reservoir Fermi energy: {fermi:.2f} meV")
print(f"level spacing: {spacing:.2f} meV")
print(f"transverse oscillator length: {length:.1f} nm")
print("first three edges:", " ".join(f"{x:.2f}" for x in edges[:3]), "meV")
print("diagonalized edges:", " ".join(f"{x:.3f}" for x in levels[:3]), "meV")
print(f"mean chemical potential: {mu:.2f} meV; bias: {bias:.2f} mV")
print(f"mu_s: {mu_s:.2f} meV; mu_d: {mu_d:.2f} meV")
print(f"N_s: {N_s}; N_d: {N_d}")
print(f"conductance unit 2e^2/h: {G0 * 1e6:.3f} uS")
print(f"current near zero temperature: {I_numeric * 1e9:.2f} nA")
print(f"I/V: {ratio_dc:.4f} (2e^2/h)")
print(f"dI/dV: {G_main:.4f} (2e^2/h) = {G_main * G0 * 1e6:.2f} uS")
print(f"Staircase in bias at {T_cold} K, dI/dV in 2e^2/h:")
for V, n_s, n_d, value in rows:
    print(f"  V {V:.1f} mV: N_s {n_s}, N_d {n_d}, dI/dV {value:.4f}")
print("first two bias steps:", " ".join(f"{x:.3f}" for x in step_bias), "mV")
for V, half_width, full_width in widths:
    print(f"V {V:.1f} mV: half-integer width {half_width:.3f} meV,"
          f" integer width {full_width:.3f} meV")
print("Neglected effects, dI/dV in 2e^2/h at the working point:")
print(f"  thermal energy kT at {T_work} K: {kB * T_work:.4f} meV")
print(f"  thermal energy kT at {T_warm} K: {kB * T_warm:.4f} meV")
print(f"  sharp edges at {T_work} K: {G_work:.4f}")
print(f"  sharp edges at {T_warm} K: {G_warm:.4f}")
print(f"  centre slope at {T_warm} K: {slope_warm:.4f} (2e^2/h)/meV")
print(f"  own-mode part of that slope: {slope_own:.4f} (2e^2/h)/meV")
print(f"  mean staircase slope: {1 / spacing:.4f} (2e^2/h)/meV")
print(f"  saddle quantum: {saddle_quantum:.2f} meV")
print(f"  saddle, zero temperature: {saddle_zero:.4f}")
print(f"  saddle at {T_work} K: {G_saddle:.4f}")
print(f"  saddle centre slope at {T_work} K: {slope_saddle:.4f} (2e^2/h)/meV")
print(f"  source share {share:.2f}: {G_uneven:.4f}")
print(f"  edges lowered {drop:.2f} meV, quadratic in bias: {G_moving:.4f}")
print(f"  series resistance {R_series:.0f} ohm: {G_series:.4f}")
print(f"  half-integer value first lost at splitting: {split_limit:.2f} meV")
print(f"  splitting {split_limit - 0.1:.2f} meV: {G_split_in:.4f}")
print(f"  splitting {split_limit + 0.1:.2f} meV: {G_split_out:.4f}")
print(f"source band bottom: {source_bottom:.2f} meV")
print(f"drain band bottom: {drain_bottom:.2f} meV")
print("no test failed")
```

Running it gives:

```
effective mass: 0.067 m_e
sheet density: 3.0e+11 cm^-2
reservoir Fermi energy: 10.72 meV
level spacing: 3.00 meV
transverse oscillator length: 19.5 nm
first three edges: 1.50 4.50 7.50 meV
diagonalized edges: 1.500 4.500 7.500 meV
mean chemical potential: 4.80 meV; bias: 1.50 mV
mu_s: 5.55 meV; mu_d: 4.05 meV
N_s: 2; N_d: 1
conductance unit 2e^2/h: 77.481 uS
current near zero temperature: 197.58 nA
I/V: 1.7000 (2e^2/h)
dI/dV: 1.5000 (2e^2/h) = 116.22 uS
Staircase in bias at 0.05 K, dI/dV in 2e^2/h:
  V 0.4 mV: N_s 2, N_d 2, dI/dV 2.0000
  V 1.5 mV: N_s 2, N_d 1, dI/dV 1.5000
  V 4.0 mV: N_s 2, N_d 1, dI/dV 1.5000
  V 5.9 mV: N_s 3, N_d 1, dI/dV 2.0000
  V 7.2 mV: N_s 3, N_d 0, dI/dV 1.5000
first two bias steps: 0.600 5.400 mV
V 1.0 mV: half-integer width 1.000 meV, integer width 2.000 meV
V 1.5 mV: half-integer width 1.500 meV, integer width 1.500 meV
Neglected effects, dI/dV in 2e^2/h at the working point:
  thermal energy kT at 0.3 K: 0.0259 meV
  thermal energy kT at 4.2 K: 0.3619 meV
  sharp edges at 0.3 K: 1.5000
  sharp edges at 4.2 K: 1.5877
  centre slope at 4.2 K: 0.2800 (2e^2/h)/meV
  own-mode part of that slope: 0.2744 (2e^2/h)/meV
  mean staircase slope: 0.3333 (2e^2/h)/meV
  saddle quantum: 1.00 meV
  saddle, zero temperature: 1.5273
  saddle at 0.3 K: 1.5282
  saddle centre slope at 0.3 K: 0.0578 (2e^2/h)/meV
  source share 0.55: 1.5500
  edges lowered 0.05 meV, quadratic in bias: 1.5667
  series resistance 300 ohm: 1.4495
  half-integer value first lost at splitting: 0.90 meV
  splitting 0.80 meV: 1.5000
  splitting 1.00 meV: 1.7500
source band bottom: -5.17 meV
drain band bottom: -6.67 meV
no test failed
```
